# Electron-electron collisions and impurity-limited mobility: the 3π/32 limit

## The decision: which average to take

A calculation of impurity-limited mobility starts from a momentum relaxation time $\tau(E)$ and must turn it into one number. One may average $\tau$, or average the rate $1/\tau$ and invert. For ionized impurities with the idealized law $\tau\propto E^{3/2}$, the first answer is about 3.4 times the second. The first is right when electron-electron (e-e) collisions are negligible, the second when they dominate. The ratio of the second to the first is $3\pi/32\approx0.295$. Dominant e-e collisions thus reduce the mobility *to* this fraction, a loss of about 71%.

**Assumptions.** The electrons are nondegenerate and occupy one isotropic parabolic band of mass $m$. The field is weak and uniform, and impurity scattering is elastic. With $x=E/kT$,

$$\tau(x)=\tau_0x^{3/2}.$$

The force on an electron has magnitude $\mathcal F=e\mathcal E$ and defines the $+z$ direction. Mobility is positive: $\mu=v_d/\mathcal E$, with $v_d$ the drift speed.

## Two averages

Let $\langle h\rangle_0$ be the average over the equilibrium Maxwellian $f_0$. The density of states is proportional to $\sqrt E$, so

$$\langle h\rangle_0=\frac{2}{\sqrt\pi}\int_0^\infty x^{1/2}e^{-x}h\,dx .$$

Transport brings in a factor $v_z^2$. For $h$ depending on energy alone, isotropy gives $v_z^2\to v^2/3=2kTx/(3m)$, hence

$$\langle v_z^2h\rangle_0=\frac{kT}{m}\,\frac{4}{3\sqrt\pi}\int_0^\infty x^{3/2}e^{-x}h\,dx\equiv\frac{kT}{m}\langle h\rangle. \tag{1}$$

Since $\Gamma(5/2)=3\sqrt\pi/4$, the transport average satisfies $\langle1\rangle=1$.

## Without e-e collisions

Write $f=f_0(1+\varphi)$. To first order in the field, the steady Boltzmann equation is

$$\frac{\mathcal F}{m}\frac{\partial f_0}{\partial v_z}=-\frac{f_0\varphi}{\tau}.$$

Because $\partial f_0/\partial v_z=-(mv_z/kT)f_0$, the solution is $\varphi=\mathcal Fv_z\tau/kT$. By (1) the drift is

$$v_d=\langle v_z\varphi\rangle_0=\frac{\mathcal F}{kT}\langle v_z^2\tau\rangle_0=\frac{\mathcal F}{m}\langle\tau\rangle .$$

Therefore

$$\mu_0=\frac em\langle\tau\rangle=\frac{e\tau_0}{m}\frac{\Gamma(4)}{\Gamma(5/2)}=\frac{e\tau_0}{m}\frac{6}{3\sqrt\pi/4}=\frac{8}{\sqrt\pi}\frac{e\tau_0}{m}. \tag{2}$$

The integrand $x^3e^{-x}$ peaks at $x=3$: fast electrons carry most of the current.

## With dominant e-e collisions

E-e collisions conserve the total momentum of the electrons, so they exert no net friction. They redistribute momentum among energies. When they dominate, the distribution must be one that they leave unchanged: a Maxwellian displaced by $v_d$, as is proved below. To first order in $v_d$,

$$e^{-m(\mathbf v-v_d\hat z)^2/2kT}\simeq e^{-mv^2/2kT}\left(1+\frac{mv_dv_z}{kT}\right).$$

Multiply the full kinetic equation by $mv_z$ and average. The e-e term vanishes, and the force balances the momentum given to the impurities:

$$\mathcal F=m\left\langle\frac{v_z\varphi}{\tau}\right\rangle_0=\frac{m^2v_d}{kT}\left\langle\frac{v_z^2}{\tau}\right\rangle_0=mv_d\left\langle\frac1\tau\right\rangle .$$

The average rate is

$$\left\langle\frac1\tau\right\rangle=\frac{1}{\tau_0\Gamma(5/2)}\int_0^\infty x^{3/2}x^{-3/2}e^{-x}dx=\frac{4}{3\sqrt\pi\,\tau_0},$$

so that

$$\mu_\infty=\frac{e}{m\langle1/\tau\rangle}=\frac{3\sqrt\pi}{4}\frac{e\tau_0}{m},\qquad
\frac{\mu_\infty}{\mu_0}=\frac{3\sqrt\pi}{4}\cdot\frac{\sqrt\pi}{8}=\frac{3\pi}{32}. \tag{3}$$

The friction can also be integrated without linearizing. A Maxwellian displaced by 0.01 of the thermal speed $v_T=\sqrt{2kT/m}$ gives the factor 1.32942, against $3\sqrt\pi/4=1.32934$. The friction is odd in the displacement, so the relative correction begins at second order, here of order $10^{-4}$.

Physically, e-e collisions pass momentum from fast electrons, which lose it slowly, to slow electrons, which lose it quickly to impurities.

**Other power laws.** For $\tau\propto x^s$ with $|s|<5/2$, the same integrals give

$$\frac{\mu_\infty}{\mu_0}=\frac{1}{\langle\tau\rangle\langle1/\tau\rangle}=\frac{\Gamma(5/2)^2}{\Gamma(5/2+s)\,\Gamma(5/2-s)} .$$

The Cauchy-Schwarz inequality gives $1=\langle\tau^{1/2}\tau^{-1/2}\rangle^2\le\langle\tau\rangle\langle1/\tau\rangle$, so the ratio cannot exceed 1. It equals 1 when $\tau$ is constant. For $s=-1/2$, the law for acoustic-phonon deformation scattering, it is $9\pi/32\approx0.88$. The large reduction for impurities comes from their strong energy dependence.

## Where the three-halves power comes from

A singly charged impurity with screening length $\lambda$ has a potential energy whose Fourier transform has magnitude $(e^2/\epsilon)/(Q^2+\lambda^{-2})$. The first Born cross-section is $(m/2\pi\hbar^2)^2$ times its square. Put $y=1-\cos\theta$, so $Q^2=2k^2y$. For impurity density $N_I$,

$$\frac1\tau=N_I\frac{\hbar k}{m}\,2\pi\left(\frac{me^2}{2\pi\hbar^2\epsilon}\right)^2\int_0^2\frac{y\,dy}{(2k^2y+\lambda^{-2})^2}.$$

With $w=2k^2\lambda^2y$ and $b=4k^2\lambda^2$, the integral becomes

$$\frac{1}{4k^4}\int_0^b\left[\frac1{1+w}-\frac1{(1+w)^2}\right]dw=\frac{L}{4k^4},\qquad L=\ln(1+b)-\frac{b}{1+b}.$$

Collecting factors and using $\hbar k=mv=\sqrt{2mE}$,

$$\frac1\tau=\frac{N_Ie^4L}{8\pi\epsilon^2m^2v^3}=\frac{N_Ie^4L}{16\pi\sqrt{2m}\,\epsilon^2E^{3/2}}. \tag{4}$$

The power law follows if the slowly varying $L$ is frozen. It is frozen here at $E=3kT$, the peak found in (2).

## How strong must e-e collisions be?

To connect the limits, take the Landau operator as the model of e-e collisions. It keeps small-angle Coulomb deflections and omits exchange:

$$C_{ee}[f]=\frac{K_{ee}}{m^2}\partial_i\int U_{ij}(\mathbf g)\,(f'\partial_jf-f\,\partial'_jf')\,d^3v',\qquad U_{ij}=\frac{\delta_{ij}}{g}-\frac{g_ig_j}{g^3}.$$

Here $\mathbf g=\mathbf v-\mathbf v'$, primes mark the partner, and $K_{ee}=e^4L_{ee}/(16\pi\epsilon^2)$.

**Impurities in the same language.** A fixed scatterer has $\mathbf v'=0$ and no recoil term, so the operator is $(K_{ei}N_I/m^2)\,\partial_iU_{ij}(\mathbf v)\partial_j$. Let it act on $v_zG(v)$. Since $U_{ij}v_j=0$, gradients of $G$ drop out, leaving $G\,\partial_iU_{iz}$, with

$$\partial_iU_{iz}=-\frac{v_z}{v^3}-\frac{4v_z}{v^3}+\frac{3v_z}{v^3}=-\frac{2v_z}{v^3}.$$

Hence $1/\tau=2K_{ei}N_I/(m^2v^3)$, which agrees with (4) for $K_{ei}=e^4L_{ei}/(16\pi\epsilon^2)$. At $v=v_T$ this is $1/\tau_0$. For electron density $n$, the relative strength of e-e collisions is

$$r=\frac{nL_{ee}}{N_IL_{ei}},\qquad \frac{K_{ee}n}{m^2v_T^3}=\frac{r}{2\tau_0}.$$

**The e-e quadratic form.** Use $\mathbf c=\mathbf v/v_T$ and the normalized Maxwellian $F(\mathbf c)$, for which $\nabla F=-2\mathbf cF$. The zeroth-order part of the bracket in the Landau operator, $-2(\mathbf c-\mathbf c')FF'$, is parallel to $\mathbf g$ and is removed by $U$. The part linear in $\varphi$ is

$$FF'\left[\nabla\varphi-\nabla'\varphi'-2(\mathbf c-\mathbf c')(\varphi+\varphi')\right].$$

The last term is parallel to $\mathbf g$ and is removed by $U$. Multiply by $-\psi$, integrate by parts, and average the result with its copy in which $\mathbf c$ and $\mathbf c'$ are exchanged. This supplies a factor $\tfrac12$. In units of $1/\tau_0$ the form is

$$\frac r4\iint FF'(\nabla\psi-\nabla'\psi')\cdot U\cdot(\nabla\varphi-\nabla'\varphi')\,d^3c\,d^3c' . \tag{5}$$

For $\psi=\varphi$ it is nonnegative, because $U$ is. It vanishes only if $\nabla\varphi-\nabla'\varphi'$ is parallel to $\mathbf c-\mathbf c'$ for every pair. Let $\varphi=c_zp(c^2)$ and choose both velocities in the plane $c_z=0$. There $\nabla\varphi=p\hat z$, so the difference of gradients points along $z$ while $\mathbf c-\mathbf c'$ lies in the plane. Hence $p(c^2)=p(c'^2)$ for all speeds, and $p$ is constant. This is the displaced Maxwellian assumed above.

**Solving at finite $r$.** Expand $\varphi=(\mathcal F\tau_0v_T/kT)\,c_z\sum_ka_kL_k^{(3/2)}(x)$ in Laguerre polynomials and project the kinetic equation on the same functions:

$$(A_{\rm imp}+rA_{ee})a=\beta,\qquad \beta_j=\langle c_z^2L_j^{(3/2)}\rangle_0=\tfrac12\delta_{j0}.$$

The matrix $A_{\rm imp}$ has elements $\langle c_z^2L_j^{(3/2)}L_k^{(3/2)}x^{-3/2}\rangle_0$, and $rA_{ee}$ comes from (5). The drift is $v_T\langle c_z\varphi\rangle_0$, and $v_T^2/kT=2/m$, so

$$\mu=\frac{2e\tau_0}{m}\,\beta^TA^{-1}\beta,\qquad A=A_{\rm imp}+rA_{ee}.$$

Differentiation gives $d(\beta^TA^{-1}\beta)/dr=-a^TA_{ee}a\le0$, so mobility never rises with $r$. Also, Cauchy-Schwarz with the positive matrix $A$ gives $\beta^TA^{-1}\beta\ge(u^T\beta)^2/(u^TAu)$ for any trial vector $u$. Choosing constant $p$ removes $A_{ee}$ and yields $\mu_\infty$. Thus $\mu_\infty\le\mu\le\mu_0$ in this model.

With a single polynomial the calculation returns $\mu_\infty$ at every $r$, including $r=0$. A one-term expansion therefore imposes the e-e limit whether or not it applies. With 12 polynomials:

| $r$ | $\mu/\mu_0$ |
|---|---|
| 0.1 | 0.888 |
| 0.4 | 0.719 |
| 1 | 0.582 |
| 3 | 0.442 |
| 10 | 0.351 |
| 100 | 0.301 |

A finite basis gives a lower bound on the mobility. At large $r$ these polynomials resolve the slow electrons imperfectly: a finer basis gives 0.444, 0.355 and 0.302 at $r=3$, 10 and 100. Coming within 10% of the limiting value requires $r$ somewhat above 20.

**A restriction from neutrality.** In a uniformly doped bulk crystal with singly charged donors and acceptors, $n=N_D^+-N_A^-$ while $N_I=N_D^++N_A^-$. Thus $N_I=n+2N_A^-\ge n$. With equal logarithms $r\le1$, and the mobility stays at or above about $0.58\,\mu_0$. The $3\pi/32$ limit needs electrons whose compensating charge is elsewhere, as with remote doping or polarization-induced charge, in a layer thick enough for three-dimensional motion.

## Example: compensated β-Ga2O3 at 100 K

Take rough typical values $m=0.28\,m_0$ and static relative permittivity 10. Choose $n=2\times10^{16}$ cm$^{-3}$ and $N_I=5\times10^{16}$ cm$^{-3}$, which means $3.5\times10^{16}$ ionized donors and $1.5\times10^{16}$ acceptors per cm$^3$. With equal logarithms $r=2/5=0.4$.

The screening length $\lambda=\sqrt{\epsilon kT/(e^2n)}$ is 15.4 nm when only free electrons screen. If the occupancy of the neutral donors considered below also responds, it shortens to 10.6 nm and $\mu_0$ rises by about 21%; the simpler value is kept here. At $E=3kT$, $b=181$, so $L=\ln182-181/182=4.21$. Equation (4) at $E=kT$, with this frozen $L$, gives $\tau_0=104$ fs and $e\tau_0/m=654$ cm²/Vs. The impurity-limited mobilities are

- without e-e collisions: $4.514\times654\approx2950$ cm²/Vs;
- at $r=0.4$: $0.719\times2950\approx2120$ cm²/Vs;
- in the e-e limit, which this doped layer cannot reach: $0.2945\times2950\approx870$ cm²/Vs.

Going from 8 to 12 polynomials shifts the second value by 0.01 cm²/Vs.

**The frozen logarithm.** With $L$ evaluated at each energy, the ratio is 0.476 instead of 0.295. The reason lies in the integrands. In $\langle\tau\rangle$ the weight $x^3e^{-x}$ peaks where $L$ was frozen. In $\langle1/\tau\rangle$ the weight is $e^{-x}$, concentrated at $x<3$, where the true $L$ is smaller. Slow electrons then scatter less than the pure power law says, and $\mu_\infty$ rises. The number $3\pi/32$ belongs to the pure power law; screened impurities at these densities depart from it substantially. At $r=0.4$, using the energy-dependent $L$ for impurity scattering raises the ratio from 0.719 to 0.778 and the mobility from 2120 to about 2250 cm²/Vs.

**Other limits of the model.** Halving or doubling the e-e logarithm changes the ratio at $r=0.4$ from 0.72 to 0.81 or 0.61. The realistic direction is downward. Two electrons scatter with the reduced mass, so their relative wave number is smaller, and their deflections count with the weight $\sin^2\theta$. For the same static screening length, an estimate from the lowest-order e-e matrix element gives $L_{ee}\approx2.1$ in the Born approximation, 1.7 with exchange, and about 1 from exact phase shifts, against 4.21 for the impurities. That places $r$ near 0.1 to 0.2 and the ratio near 0.8 to 0.9, so every figure quoted at $r=0.4$ overstates the e-e effect for this layer. Fermi statistics move the limiting ratio only to 0.298, since $n$ is 2.8% of the effective density of states. A 10% heavier mass, a stand-in for weak anisotropy, lowers the impurity mobility by 7%. The Born parameter $1/(ka_B)$, with $a_B$ the effective Bohr radius, is 1.2 at $3kT$ rather than small, so both the mobilities and their ratios are estimates. Replacing the Born cross-section by exact phase shifts for the same screened donors and acceptors raises the mobility without e-e collisions from about 2890 (with energy-dependent $L$) to 3900 cm²/Vs. With the e-e logarithm still held at 4.21, the ratio at $r=0.4$ then rises from 0.778 to about 0.81, and the limiting ratio from 0.476 to about 0.65. With the phase-shift estimate of $L_{ee}$ as well, the first of these is about 0.9. The drift reaches a tenth of $v_T$ near 490 V/cm; low-field use requires fields well below that.

**Beside the real material.** The layer represents moderately doped, compensated β-Ga2O3 at low temperature. Real layers also break the assumption that impurities act alone. Rough estimates at 100 K give 4700 cm²/Vs for polar optical phonons (one effective 44 meV mode), 6300 cm²/Vs for neutral donors (30 meV deep), and 42,000 cm²/Vs for acoustic phonons. Adding the first two to the kinetic equation as energy-independent rates gives a total of 1165 cm²/Vs without e-e collisions and 1072 cm²/Vs with them. The e-e reduction shrinks from 28% to 8%: a constant rate makes the total relaxation time less dependent on energy, and it also leaves e-e collisions weaker relative to the total scattering. These totals count phonon absorption only. Emission becomes possible above 44 meV, which is $5.1kT$ at 100 K, and electrons above that energy carry a quarter of the impurity-limited current without e-e collisions. With absorption and emission both treated as inelastic, and with the momentum that electrons keep after a collision included, the total is about 1110 cm²/Vs without e-e collisions and at least 900 cm²/Vs with them, a reduction of at most about a fifth. At 300 K, with $n$ and $N_I$ held fixed although more donors would ionize, the impurity mobility is about 10,000 cm²/Vs and the optical-phonon estimate about 130 cm²/Vs. That estimate also counts phonon absorption only. With emission and the momentum kept after each collision included, it lies between 110 and 120 cm²/Vs. Phonons then control the mobility, and the choice between the two impurity averages hardly matters for this layer. E-e collisions can still act through the phonons: in the limit where they dominate, the optical-phonon mobility itself falls to about 83 cm²/Vs. The remaining input values are in the program.

## Computed results

```
Mobility factor, no e-e: 4.51352 (e tau0/m)
Mobility factor, displaced Maxwellian: 1.32942 (e tau0/m)
Limiting ratio 3 pi/32: 0.294524 (1)
Mobility lost in the limit: 70.55 %
Kinetic mobility ratio at r=0.1: 0.8875 (1)
Kinetic mobility ratio at r=0.4: 0.719 (1)
Kinetic mobility ratio at r=1: 0.5818 (1)
Kinetic mobility ratio at r=3: 0.4423 (1)
Kinetic mobility ratio at r=10: 0.3513 (1)
Kinetic mobility ratio at r=100: 0.301 (1)
r needed to be within 10% of limit: 20.66 (1)
Example: beta-Ga2O3, rough typical parameters
Temperature: 100 K
Effective mass: 0.28 m0
Static relative permittivity: 10 (1)
High-frequency relative permittivity: 3.6 (1)
Electron density: 2e+16 cm^-3
Ionized impurity density: 5e+16 cm^-3
Ionized donor density: 3.5e+16 cm^-3
Acceptor density: 1.5e+16 cm^-3
e-e strength r, equal logarithms: 0.4 (1)
Screening length: 15.43 nm
Screening parameter b at 3kT: 181 (1)
Logarithm factor L at 3kT: 4.209 (1)
tau0: 104.1 fs
Impurity mobility, no e-e: 2952 cm2/Vs
Impurity mobility, actual r: 2122 cm2/Vs
Impurity mobility, e-e limit: 869.4 cm2/Vs
Basis shift, 8 to 12 functions: 0.01 cm2/Vs
Neglected effects
Limiting ratio with energy-dependent L: 0.4761 (1)
Density over band density of states: 0.02795 (1)
Limiting ratio with Fermi statistics: 0.298 (1)
Ratio if e-e logarithm is halved: 0.8139 (1)
Ratio if e-e logarithm is doubled: 0.6148 (1)
Born parameter 1/(k aB) at 3kT: 1.21 (1)
Mobility shift for 10% heavier mass: -6.74 %
Optical phonon energy: 44 meV
Optical-phonon mobility: 4.66e+03 cm2/Vs
Acoustic-phonon mobility: 4.22e+04 cm2/Vs
Donor depth: 30 meV
Neutral donor density: 6.36e+16 cm^-3
Neutral-donor mobility: 6.32e+03 cm2/Vs
Total mobility, no e-e: 1165 cm2/Vs
Total mobility, actual r: 1072 cm2/Vs
Total mobility ratio: 0.9209 (1)
Field for drift = 0.1 thermal speed: 490 V/cm
Impurity mobility at 300 K, same n, no e-e: 1.01e+04 cm2/Vs
Optical-phonon mobility at 300 K: 127 cm2/Vs
```
